# Piezoelectric polarisation of coherent zinc-blende films on (111) and (001): verification in Python

```python
"""Piezoelectric polarisation of a coherent (pseudomorphic) zinc-blende film.

Result under test, for surface normal n and in-plane strain e_par = a_s/a_f - 1:
  (111): P.n = -2 sqrt(3) e14 K e_par / (K + 4 C44),  K = C11 + 2 C12
  (001): P = 0
a_s, a_f: substrate and free-film lattice constants; C11, C12, C44: elastic
constants; e14: piezoelectric constant, P_x = e14 * gamma_yz, gamma = 2*strain.
[111] points from cation to anion along the single bond. SI units inside.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.optimize import least_squares, brentq

I3 = np.eye(3)
N111 = np.ones(3) / np.sqrt(3)
N001 = np.array([0.0, 0.0, 1.0])
N110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)


def elastic_tensor(c11, c12, c44):
    cubic = np.zeros((3, 3, 3, 3))
    for m in range(3):
        cubic[m, m, m, m] = 1.0
    return (c12 * np.einsum('ij,kl->ijkl', I3, I3)
            + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                     + np.einsum('il,jk->ijkl', I3, I3))
            + (c11 - c12 - 2 * c44) * cubic)


def piezo_tensor(e14):
    e = np.zeros((3, 3, 3))
    for p in itertools.permutations(range(3)):
        e[p] = e14
    return e


def film(normal, e_par, C, e):
    """Strain and polarisation of a coherent film with a free surface."""
    A = np.einsum('ijkl,j,l->ik', C, normal, normal)
    load = np.einsum('ijkk,j->i', C, normal) * e_par
    c = np.linalg.solve(A, -load)
    strain = e_par * I3 + 0.5 * (np.outer(c, normal) + np.outer(normal, c))
    return strain, np.einsum('ijk,jk->i', e, strain)


def p111_formula(c11, c12, c44, e14, e_par):
    K = c11 + 2 * c12
    return -2 * np.sqrt(3) * e14 * K * e_par / (K + 4 * c44)


def hooke(s, c11, c12, c44):
    """Cubic Hooke law written out component by component."""
    stress = 2 * c44 * s
    for i in range(3):
        stress[i, i] = c11 * s[i, i] + c12 * (np.trace(s) - s[i, i])
    return stress


# ---- Test: tetrahedral symmetry leaves a single piezoelectric constant ----
rng = np.random.default_rng(3)
T = rng.normal(size=(3, 3, 3))
T = T + T.transpose(0, 2, 1)
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ I3[list(perm)])
assert len(group) == 24
avg = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, T) for R in group) / 24
assert abs(avg[0, 1, 2]) > 1e-3
assert np.allclose(avg, piezo_tensor(avg[0, 1, 2]), atol=1e-12)

# ---- Test: atomistic crystal with charged sublattices (lattice constant 1) --
# The unit of charge is the anion's, which is negative, so the physical e14 of
# this model has the opposite sign to the printed one. Rigid charges leave out
# the electronic response: the test covers the elastic factor and the geometry,
# not the sign or size of e14 in a real crystal.
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
D2, VOL, STRETCH, BEND, CHARGE = 3 / 16, 1 / 4, 1.0, 0.2, 1.0
PAIRS = np.triu_indices(4, 1)


def relax_atoms(F0, normal=None):
    """Minimise bond energy over sublattice shift u and, for a film, over c."""
    def residuals(x):
        F = F0 if normal is None else F0 + np.outer(x[3:], normal)
        r = BONDS @ F.T + x[:3]
        dots = r @ r.T
        return np.concatenate([np.sqrt(STRETCH) * (np.diag(dots) - D2),
                               np.sqrt(2 * BEND) * (dots[PAIRS] + D2 / 3)])
    x0 = np.array([2e-3, -1e-3, 1.5e-3, 1e-3, -2e-3, 1e-3])
    x0 = x0[:3] if normal is None else x0
    fit = least_squares(residuals, x0, jac='3-point',
                        xtol=1e-15, ftol=1e-15, gtol=1e-15)
    return fit.cost / VOL, fit.x


def energy_curvature(direction, s=1e-4):
    up, down = [relax_atoms(I3 + t * s * direction)[0] for t in (1, -1)]
    return (up + down) / s**2


shear_yz = np.zeros((3, 3))
shear_yz[1, 2] = shear_yz[2, 1] = 0.5
m11 = energy_curvature(np.diag([1.0, 0, 0]))
m12 = energy_curvature(np.diag([1.0, 1.0, 0])) / 2 - m11
m44 = energy_curvature(shear_yz)
h = 1e-4
shift = [relax_atoms(I3 + t * h * shear_yz)[1][0] for t in (1, -1)]
m_e14 = CHARGE / VOL * (shift[0] - shift[1]) / (2 * h)
shift = [relax_atoms((1 + t * h) * I3, N111)[1][:3] for t in (1, -1)]
P_atoms = CHARGE / VOL * (shift[0] - shift[1]) / (2 * h)
P_model = p111_formula(m11, m12, m44, m_e14, 1.0)
atom_error = abs(P_atoms @ N111 / P_model - 1)
assert atom_error < 1e-5
assert np.linalg.norm(P_atoms - (P_atoms @ N111) * N111) < 1e-5 * abs(P_model)
u001 = relax_atoms((1 - 0.014) * I3, N001)[1][:3]
u111 = relax_atoms((1 - 0.014) * I3, N111)[1][:3]
assert np.linalg.norm(u001) < 1e-8 < 1e-4 < np.linalg.norm(u111)

# ---- Worked example: rough parameters of In0.2Ga0.8As on GaAs ----
a_s, a_f = 0.565e-9, 0.573e-9
c11, c12, c44 = 112e9, 52e9, 56e9
e14, eps_r, width, gap_eV = -0.14, 13.0, 7e-9, 1.2
eps = eps_r * epsilon_0
K = c11 + 2 * c12
e_par = a_s / a_f - 1
C, e = elastic_tensor(c11, c12, c44), piezo_tensor(e14)

# Closed strains checked through the component form of Hooke's law
e_perp = -2 * (K - 2 * c44) / (K + 4 * c44) * e_par
s_xy = -K / (K + 4 * c44) * e_par
closed = e_par * I3 + (e_perp - e_par) * np.outer(N111, N111)
stress = hooke(closed, c11, c12, c44)
assert np.linalg.norm(stress @ N111) < 1e-9 * np.linalg.norm(stress)
assert np.isclose(closed[0, 1], s_xy, rtol=1e-12)
biaxial = 6 * c44 * K / (K + 4 * c44)
assert np.isclose(N110 @ hooke(I3, c11, c12, c44) @ N110, K)
tangent = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
assert np.isclose(tangent @ stress @ tangent, biaxial * e_par, rtol=1e-10)

strain111, P111 = film(N111, e_par, C, e)
strain001, P001 = film(N001, e_par, C, e)
strain110, P110 = film(N110, e_par, C, e)
Pn = p111_formula(c11, c12, c44, e14, e_par)
assert np.allclose(strain111, closed, atol=1e-14)
assert np.isclose(P111 @ N111, Pn, rtol=1e-10)
assert np.allclose(film(-N111, e_par, C, e)[1], P111, atol=1e-15)
e_perp001 = -2 * c12 / c11 * e_par
assert np.isclose(strain001[2, 2], e_perp001, rtol=1e-10)
assert np.linalg.norm(P001) < 1e-12 * abs(Pn)
assert abs(P110 @ N110) < 1e-12 * abs(Pn) < np.linalg.norm(P110)*1e-6

# Field of a well with zero normal displacement, and its back-action on strain
field = -Pn / eps
e_nnn = 2 * e14 / np.sqrt(3)
k2 = 3 * e_nnn**2 / (eps * (K + 4 * c44))
M = np.zeros((4, 4))                       # unknowns: c / 1, E / (1e9 V/m)
E_unit = 1e9
M[:3, :3] = np.einsum('ijkl,j,l->ik', C, N111, N111)
M[:3, 3] = -E_unit * np.einsum('kij,k,j->i', e, N111, N111)
M[3, :3] = np.einsum('ijk,i,k->j', e, N111, N111)
M[3, 3] = eps * E_unit
rhs = np.append(-K * e_par * N111, 0.0)
scale = np.array([1e11, 1e11, 1e11, 1.0])
coupled = np.linalg.solve(M / scale[:, None], rhs / scale)
field_coupled = coupled[3] * E_unit
assert np.isclose(field_coupled, field / (1 + k2), rtol=1e-9)

# Second-order piezoelectricity, rough coefficients in C/m^2:
# P_x = e14 g4 + B114 s1 g4 + B124 (s2 + s3) g4 + B156 g5 g6
B114, B124, B156 = -0.5, -4.0, -0.5
g, s_xx = 2 * s_xy, closed[0, 0]
P_second = np.sqrt(3) * (B114 * s_xx * g + 2 * B124 * s_xx * g + B156 * g**2)
P_total = Pn + P_second

# Deviations from ideal (001) growth
tilt = np.radians(2.0)
n_cut = np.cos(tilt) * N001 + np.sin(tilt) * N110
P_cut = film(n_cut, e_par, C, e)[1]
P_cut_n = P_cut @ n_cut
P_cut_t = np.linalg.norm(P_cut - P_cut_n * n_cut)
g_xy = 1e-3
sheared = strain001.copy()
sheared[0, 1] = sheared[1, 0] = g_xy / 2
P_sheared = np.einsum('ijk,jk->i', e, sheared)
assert np.isclose(P_sheared[2], e14 * g_xy, rtol=1e-10)

# Thermal mismatch: rough expansion difference times temperature change
thermal = 0.3e-6 * 300 / abs(e_par)

# Relaxation thickness: misfit work = line energy, isotropic Voigt averages,
# for a Burgers vector inclined to the film plane. An in-plane Burgers vector
# gives a lower limit, below the well width, so the width test here does not
# show that the well is stable against every dislocation.
G = (c11 - c12 + 3 * c44) / 5
nu = (K - 2 * G) / (2 * (K + G))
burgers = a_s / 2 * np.array([1.0, 0.0, 1.0])
b = np.linalg.norm(burgers)
across = np.array([1.0, 1.0, -2.0]) / np.sqrt(6)
b_misfit = abs(burgers @ across)
cos_line = burgers @ tangent / b
line = G * b**2 * (1 - nu * cos_line**2) / (4 * np.pi * (1 - nu))
h_c = brentq(lambda t: biaxial * abs(e_par) * b_misfit * t
             - line * (np.log(t / b) + 1), b, 1000 * b)
assert width < h_c
drop = abs(field) * width
assert drop < gap_eV

uC, MV = 100.0, 1e-8                       # C/m^2 -> uC/cm^2, V/m -> MV/cm
print("INPUTS (rough, In0.2Ga0.8As film on GaAs)")
print(f"a_s, a_f = {a_s*1e9:.3f}, {a_f*1e9:.3f} nm")
print(f"C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"e14 = {e14*uC:.1f} uC/cm2; relative permittivity = {eps_r:.1f}")
print(f"well width = {width*1e9:.1f} nm; gap = {gap_eV:.1f} eV")
print("STRAIN")
print(f"in-plane strain e_par = {e_par*100:.3f} %")
print(f"K = {K/1e9:.0f} GPa; K+4C44 = {(K+4*c44)/1e9:.0f} GPa")
print(f"K/(K+4C44) = {K/(K+4*c44):.4f}")
print(f"(111) normal strain = {e_perp*100:.3f} %")
print(f"(111) cube-axis diagonal strain = {s_xx*100:.3f} %")
print(f"(111) cube-axis shear strain eps_xy = {s_xy*100:.3f} %")
print(f"(001) normal strain = {e_perp001*100:.3f} %")
print("POLARISATION, LINEAR MODEL")
print(f"(111) P_x = {P111[0]*uC:.4f} uC/cm2")
print(f"(111) P.n = {Pn*uC:.4f} uC/cm2 = {Pn:.6f} C/m2")
print(f"(001) |P| = {np.linalg.norm(P001)*uC:.1e} uC/cm2")
print(f"(110) P.n = {abs(P110@N110)*uC:.1e} uC/cm2 (magnitude)")
print(f"(110) in-plane P_z = {P110[2]*uC:.4f} uC/cm2")
print(f"(111) interface charge = {abs(Pn)/elementary_charge/1e4:.3e} e/cm2")
print(f"(111) field along n = {field*MV:.4f} MV/cm")
print(f"potential drop over well = {drop:.4f} V")
print("NEGLECTED EFFECTS")
print(f"B114, B124, B156 = {B114*uC:.0f}, {B124*uC:.0f}, {B156*uC:.0f} uC/cm2")
print(f"second-order P.n = {P_second*uC:.4f} uC/cm2")
print(f"second-order / linear = {P_second/Pn*100:.1f} %")
print(f"P.n with second order = {P_total*uC:.4f} uC/cm2")
print(f"field with second order = {-P_total/eps*MV:.4f} MV/cm")
print(f"back-action k^2 = {k2*100:.3f} %")
print(f"strain-reference ambiguity = {abs(e_par)*100:.1f} %")
print(f"thermal mismatch / strain (300 K change) = {thermal*100:.2f} %")
print(f"(001) miscut 2 deg to [111]: P.n = {P_cut_n*uC:.5f} uC/cm2")
print(f"(001) same miscut: in-plane |P| = {P_cut_t*uC:.4f} uC/cm2")
print(f"(001) shear gamma_xy = {g_xy*100:.1f} %: P_z = {P_sheared[2]*uC:.4f} uC/cm2")
print(f"(111) biaxial modulus = {biaxial/1e9:.1f} GPa")
print(f"average shear modulus = {G/1e9:.1f} GPa; Poisson ratio = {nu:.3f}")
print(f"Burgers length = {b*1e9:.3f} nm; misfit part = {b_misfit*1e9:.3f} nm")
print(f"relaxation thickness, uncapped film, inclined Burgers vector = {h_c*1e9:.1f} nm")
print(f"potential drop / gap = {drop/gap_eV*100:.1f} %")
print("ATOMISTIC TEST (model units, negative anion charge as unit)")
print(f"C11, C12, C44 = {m11:.4f}, {m12:.4f}, {m44:.4f}")
print(f"e14 = {m_e14:.4f}; P.n/e_par atoms = {P_atoms@N111:.5f}")
print(f"P.n/e_par formula = {P_model:.5f}; relative gap = {atom_error:.1e}")
print(f"sublattice shift at -1.4 %: (001) {np.linalg.norm(u001):.1e} a")
print(f"sublattice shift at -1.4 %: (111) {np.linalg.norm(u111):.1e} a")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough, In0.2Ga0.8As film on GaAs)
a_s, a_f = 0.565, 0.573 nm
C11, C12, C44 = 112, 52, 56 GPa
e14 = -14.0 uC/cm2; relative permittivity = 13.0
well width = 7.0 nm; gap = 1.2 eV
STRAIN
in-plane strain e_par = -1.396 %
K = 216 GPa; K+4C44 = 440 GPa
K/(K+4C44) = 0.4909
(111) normal strain = 0.660 %
(111) cube-axis diagonal strain = -0.711 %
(111) cube-axis shear strain eps_xy = 0.685 %
(001) normal strain = 1.296 %
POLARISATION, LINEAR MODEL
(111) P_x = -0.1919 uC/cm2
(111) P.n = -0.3324 uC/cm2 = -0.003324 C/m2
(001) |P| = 0.0e+00 uC/cm2
(110) P.n = 0.0e+00 uC/cm2 (magnitude)
(110) in-plane P_z = -0.3059 uC/cm2
(111) interface charge = 2.075e+12 e/cm2
(111) field along n = 0.2888 MV/cm
potential drop over well = 0.2021 V
NEGLECTED EFFECTS
B114, B124, B156 = -50, -400, -50 uC/cm2
second-order P.n = 0.1272 uC/cm2
second-order / linear = -38.3 %
P.n with second order = -0.2052 uC/cm2
field with second order = 0.1783 MV/cm
back-action k^2 = 0.155 %
strain-reference ambiguity = 1.4 %
thermal mismatch / strain (300 K change) = 0.64 %
(001) miscut 2 deg to [111]: P.n = -0.00053 uC/cm2
(001) same miscut: in-plane |P| = 0.0141 uC/cm2
(001) shear gamma_xy = 0.1 %: P_z = -0.0140 uC/cm2
(111) biaxial modulus = 164.9 GPa
average shear modulus = 45.6 GPa; Poisson ratio = 0.239
Burgers length = 0.400 nm; misfit part = 0.115 nm
relaxation thickness, uncapped film, inclined Burgers vector = 11.8 nm
potential drop / gap = 16.8 %
ATOMISTIC TEST (model units, negative anion charge as unit)
C11, C12, C44 = 0.4000, 0.2000, 0.1667
e14 = -0.6667; P.n/e_par atoms = 1.25967
P.n/e_par formula = 1.25967; relative gap = 3.0e-08
sublattice shift at -1.4 %: (001) 1.4e-13 a
sublattice shift at -1.4 %: (111) 4.4e-03 a
ALL CHECKS PASSED
```
